Critical angle for solder wicking through surface texture

1. Premises and conventions

A flat pad carries identical pillars with vertical side walls and flat tops that all lie at height h above a flat floor. A drop of molten solder rests on part of this texture. The question is whether solder leaves the drop and fills the space between the pillars ahead of it, so that a thin halo surrounds the drop.

Areas are counted per unit of projected area, that is, per unit area of the pad seen from above. Two ratios describe the geometry:

r = (total solid surface area) / (projected area)
φ = (area of the pillar tops) / (projected area)

The floor takes up the fraction 1 − φ and the tops take up φ. Together they contribute 1 to r, and the side walls supply the rest. With s for the side-wall area per projected area,

r = 1 + s, s > 0, 0 < φ < 1.

Hence r > 1 and r − φ = 1 − φ + s > 0.

The interfacial energies per area are γ for solder and gas, γ_sl for solid and solder, and γ_sg for solid and gas. The derivation uses the following premises.

(a) Floor, side walls and tops have the same surface, with fixed γ_sl and γ_sg. Dissolution of the coating and reaction with the solder are left out of the model.

(b) A flat piece of this surface obeys Young's law with a contact angle θ, measured through the solder, between 0 and π:

γ_sg − γ_sl = γ cos θ.

(c) Gravity is left out, and temperature and composition are uniform.

(d) The drop's radius of curvature R is large compared with h, and its volume is large compared with that of the halo. The results are those of the limit h/R → 0.

(e) The invading film fills the space between the pillars without trapped gas, and its front can pass from one row of pillars to the next. The criterion therefore compares the energies of states whose fronts differ by whole periods of the texture.

Premise (d) fixes the role of the drop as a reservoir. By Laplace's law the pressure in the drop exceeds that of the gas by 2γ/R. Filling the texture draws the volume h(1 − φ) per projected area from the drop, which releases the energy 2γh(1 − φ)/R. Divided by the energy γ(1 − φ) of the new film surface, this is 2h/R, which tends to zero in the stated limit. The film then has the pressure of the gas, and a flat upper surface satisfies Laplace's law.

2. Why the film ends at the pillar tops

Take θ < π/2. A flat film surface meets a vertical side wall at the angle π/2, measured through the solder. This exceeds θ, so the contact line climbs the wall until it reaches the top edge.

To move on across the top, the line would need at least the angle θ between the solder surface and the plane of the top. The flat film surface lies in that plane, so the angle there is zero. Since θ > 0, the line stays at the edge.

The energy gives the same answer. Covering the tops would replace solid–gas surface by solid–solder surface and add solder–gas surface, each of area φ per projected area. The energy change would be

φ(γ_sl − γ_sg + γ) = φγ(1 − cos θ) > 0.

The tops ahead of the drop therefore stay dry, and the film lies flush with them.

3. Energy of an advance

Let the film front advance by a whole number of periods, so that it sweeps a projected area A. The front has the same shape before and after this advance, so its own surface energy cancels. Two changes remain.

First, the floor and the side walls become wet. Their area is the total solid area less the dry tops, (r − φ)A. The change in energy is

(r − φ)A(γ_sl − γ_sg).

Second, the film acquires an upper surface. It spans the projected area except for the tops, so its area is (1 − φ)A and its energy is

(1 − φ)Aγ.

The sum is

ΔF/A = (r − φ)(γ_sl − γ_sg) + (1 − φ)γ.

Young's law replaces γ_sl − γ_sg by −γ cos θ:

ΔF/A = γ[(1 − φ) − (r − φ) cos θ].

4. The critical angle

The advance lowers the energy when ΔF < 0. Since γ > 0, this means

(r − φ) cos θ > 1 − φ.

Division by the positive quantity r − φ keeps the direction of the inequality:

cos θ > cos θ_c, with cos θ_c = (1 − φ)/(r − φ).

Because r > 1 > φ, the ratio lies between 0 and 1, and θ_c lies between 0 and π/2. The cosine decreases on the interval from 0 to π, so the condition is equivalent to

θ < θ_c.

The restriction θ < π/2 used in section 2 is thus met throughout the wicking range. For θ > θ_c each advance of the filled film raises the energy, and a retreat lowers it. At θ = θ_c the energy does not depend on the position of the front, as compared over whole periods.

The surface tension γ has cancelled from the threshold. The liquid and the coating enter through θ, while θ_c depends on r and φ alone.

The derivatives show how the geometry acts:

∂(cos θ_c)/∂r = −(1 − φ)/(r − φ)² < 0
∂(cos θ_c)/∂φ = −(r − 1)/(r − φ)² < 0

A larger r at fixed φ, or a larger φ at fixed r, lowers cos θ_c and so widens the range of angles that wick. As r → 1 the side walls vanish and θ_c → 0. As r → ∞ at fixed φ, cos θ_c → 0 and θ_c → π/2.

5. Why a drop remains inside the halo

A halo is distinct from complete spreading if the drop keeps a nonzero angle on the filled texture. To find that angle, describe the drop above the plane of the tops as a spherical cap with base radius b, height k and edge angle α, where tan(α/2) = k/b. Its base area B, curved area S and volume V are

B = πb², S = π(b² + k²), V = πk(3b² + k²)/6.

At fixed volume, dV = 0 gives

2bk db + (b² + k²) dk = 0, so dk = −2bk db/(b² + k²).

Inserting this into dS = 2π(b db + k dk) yields

dS = 2πb db [1 − 2k²/(b² + k²)] = dB (b² − k²)/(b² + k²) = cos α dB.

The last step uses cos α = [1 − tan²(α/2)]/[1 + tan²(α/2)].

When the base grows by dB over the halo, dry tops of area φ dB become wet, and film surface of area (1 − φ) dB disappears under the drop. The energy changes by

dF = [γ cos α + φ(γ_sl − γ_sg) − (1 − φ)γ] dB
= γ[cos α − φ cos θ − (1 − φ)] dB.

At equilibrium the bracket vanishes. The angle θ* of the drop on its halo therefore obeys

cos θ* = 1 − φ + φ cos θ.

At fixed volume α falls as B grows. The bracket is thus negative for a smaller base and positive for a larger one, so the equilibrium is a minimum. Since cos θ* = 1 − φ(1 − cos θ) < 1, the angle θ* is positive, and a drop of finite angle coexists with the halo.

The same energy balance applies to a drop surrounded by dry texture. If the texture ahead is dry and fills only beneath the drop, an advance of the base wets the solid area r dB and removes no film surface. In the limit h/R → 0 the volume taken up by the texture again adds no energy term. Equilibrium then gives an angle θ_w with

cos θ_w = r cos θ,

provided that −1 ≤ r cos θ ≤ 1. The two laws differ by

r cos θ − (1 − φ + φ cos θ) = (r − φ) cos θ − (1 − φ) = −ΔF/(γA).

They agree exactly where ΔF = 0, at θ = θ_c. There r cos θ_c = r(1 − φ)/(r − φ), which is positive, and below 1 because r > 1, so both laws apply at the crossing.

6. Cylindrical pillars and the critical height

For cylinders of diameter d on a square lattice of pitch P > d, each cell has the projected area P². It contains one top of area πd²/4 and one side wall of area πdh. Therefore

φ = πd²/(4P²), r = 1 + πdh/P².

Substitution into the threshold gives

cos θ_c = (1 − φ)/(1 − φ + πdh/P²).

For a given θ between 0 and π/2, the wicking condition can be solved for the height. Multiplying by the positive denominator and dividing by cos θ gives

πdh/P² > (1 − φ)(1/cos θ − 1),

and hence

h > h_c, with h_c = P²(1 − φ)(1/cos θ − 1)/(πd).

At fixed diameter and pitch, pillars taller than h_c form a halo under the stated premises, and shorter ones do not.

7. Numerical illustration: Sn-Bi on gold-coated silicon pillars

Consider a square array of cylindrical silicon pillars with a gold coating on tops, side walls and floor. Measured over the coating, the diameter is d = 10 µm, the pitch is P = 20 µm and the height is h = 15 µm. Molten Sn-Bi is given an assumed contact angle θ = 40° on the flat coating. The results below are those of this model system, with the coating treated as in premise (a).

The geometry gives

φ = 0.196, r = 2.18.

The threshold follows as

cos θ_c = (1 − φ)/(r − φ) = 0.406, θ_c = 66.1°.

The assumed angle has cos θ = 0.766, which exceeds cos θ_c. The solder therefore invades the texture ahead of the drop. Each unit of projected area filled lowers the surface energy by

−ΔF/A = γ[(r − φ) cos θ − (1 − φ)] = 0.714 γ.

The drop on its halo has the angle θ* = 17.4°, from cos θ* = 1 − φ + φ cos θ. With the same diameter, pitch and contact angle, the critical height is

h_c = 3.13 µm.

The pillars of the array are taller than this, in agreement with the comparison of angles.